# Comment on a single stacking-fault energy for basal slip in 6H-SiC: a program that tests the result

```python
"""Single basal slips in 6H-SiC in a third-neighbour Ising stacking model.

Result under test: with E = -sum_i sum_n J_n s_i s_(i+n), n = 1..3, and 6H = (+++---),
one Shockley slip costs 4(J1-J2-J3) at the interior step of a three-step block
and -4*J3 at either edge step.
s_i = +1 or -1 : step between bilayers i and i+1 (A->B->C->A or reverse)
J_n            : pair couplings, meV per lateral unit cell
K              : four-spin coupling, energy -K s_i s_(i+1) s_(i+2) s_(i+3)
"""
from collections import Counter
from itertools import groupby
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

CELLS = {"2H": [1, -1], "3C": [1], "4H": [1, 1, -1, -1],
         "6H": [1, 1, 1, -1, -1, -1]}


def energy(spins, J, K=0):
    """Total energy of a periodic spin chain by explicit summation."""
    n = len(spins)
    total = 0
    for d, coupling in enumerate(J, start=1):
        total -= coupling * sum(spins[i] * spins[(i + d) % n] for i in range(n))
    total -= K * sum(spins[i] * spins[(i + 1) % n] * spins[(i + 2) % n]
                     * spins[(i + 3) % n] for i in range(n))
    return total


def flipped(spins, i):
    new = list(spins)
    new[i] = -new[i]
    return new


def slip_costs(name, J, K=0):
    """Cost of one slip at each step of a cell in the middle of a long chain."""
    cell = CELLS[name]
    chain = cell * (36 // len(cell))
    start = 18 - 18 % len(cell)
    base = energy(chain, J, K)
    return [energy(flipped(chain, start + i), J, K) - base
            for i in range(len(cell))]


# ---- slip geometry from atomic positions: which slips are allowed, what they do
a = 0.308                                   # nm, rough in-plane lattice constant
height = a * np.sqrt(2 / 3)                 # ideal bilayer spacing
bond = 0.75 * height                        # vertical Si-C bond
lattice = a * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
plus_slips = [np.array(v) / 3 for v in ([1, 1], [-2, 1], [1, -2])]
b_partial = np.linalg.norm(plus_slips[0] @ lattice)
for v in plus_slips:
    assert abs(np.linalg.norm(v @ lattice) - a / np.sqrt(3)) < 1e-12


def contacts(lower, upper):
    """Distances from one C atom to the Si atoms of the next bilayer."""
    found = []
    for m in range(-4, 5):
        for n in range(-4, 5):
            lateral = (upper - lower + np.array([m, n])) @ lattice
            found.append(np.hypot(np.linalg.norm(lateral), 0.25 * height))
    return np.array(found)


def read_spins(layers):
    letters = []
    for x, y in layers:
        assert abs((x - y) - round(x - y)) < 1e-9
        letters.append(round(3 * x) % 3)
    steps = [(q - p) % 3 for p, q in zip(letters, letters[1:])]
    return [{1: 1, 2: -1, 0: 0}[s] for s in steps]


stack = CELLS["6H"] * 3
layers = [np.array([1, 1]) / 3 * k for k in np.concatenate([[0], np.cumsum(stack)])]
assert read_spins(layers) == stack
overlap = None
for gap in range(6, 12):
    for sense in (1, -1):
        for v in plus_slips:
            moved = [p + (sense * v if j > gap else 0) for j, p in enumerate(layers)]
            dist = contacts(moved[gap], moved[gap + 1])
            if sense == stack[gap]:
                assert abs(dist.min() - bond) < 1e-9
                assert np.sum(abs(dist - bond) < 1e-9) == 3
                assert read_spins(moved) == flipped(stack, gap)
            else:
                overlap = dist.min()
                assert overlap < 0.5 * bond

# ---- symbolic costs from explicit chain sums, couplings out to sixth neighbours
J1, J2, J3, J4, J5, J6, K = sp.symbols("J1 J2 J3 J4 J5 J6 K")
costs6 = slip_costs("6H", [J1, J2, J3, J4, J5, J6], K)
interior_law = 4 * (J1 - J2 - J3 - J4 + J5 + J6)
edge_law = -4 * J3 + 4 * J6 - 4 * K
for i, cost in enumerate(costs6):
    law = interior_law if i in (1, 4) else edge_law
    assert sp.expand(cost - law) == 0
for cost in slip_costs("4H", [J1, J2, J3]):
    assert sp.expand(cost + 4 * J2) == 0
assert sp.expand(slip_costs("3C", [J1, J2, J3])[0] - 4 * (J1 + J2 + J3)) == 0

# ---- fault costs from bulk polytype energies per bilayer, four-spin term included
bulk = {p: energy(c, [J1, J2, J3], K) / sp.Integer(len(c)) for p, c in CELLS.items()}
costs3 = slip_costs("6H", [J1, J2, J3], K)
edge_bulk = bulk["3C"] + 2 * bulk["4H"] - 3 * bulk["6H"]
interior_bulk = bulk["3C"] + 3 * bulk["2H"] + 2 * bulk["4H"] - 6 * bulk["6H"]
assert sp.expand(edge_bulk - costs3[0]) == 0
assert sp.expand(interior_bulk - costs3[1] + 8 * K) == 0


# ---- shortest stacking window that tells the two edge faults apart
def windows(spins, length):
    n = len(spins)
    count = Counter()
    for i in range(n):
        w = tuple(spins[(i + j) % n] for j in range(length))
        count[max(w, tuple(-s for s in w))] += 1
    return count


long_chain = CELLS["6H"] * 8
first_edge, last_edge = flipped(long_chain, 24), flipped(long_chain, 26)
split_length = next(L for L in range(1, 13)
                    if windows(first_edge, L) != windows(last_edge, L))
assert split_length == 7


def blocks(spins):
    return [len(list(g)) for _, g in groupby(spins)]


# ---- worked example, rough round parameters in the regime of SiC
J = [2.0, -2.0, -0.4]                       # meV per lateral cell
area = abs(np.linalg.det(lattice))          # nm^2
to_mJ = const.e * 1e-3 / (area * 1e-18) * 1e3   # meV per cell -> mJ/m^2
numeric = slip_costs("6H", J)
edge, interior = numeric[0], numeric[1]
average = np.mean(numeric)
cost4, cost3 = slip_costs("4H", J)[0], slip_costs("3C", J)[0]
levels = {p: energy(c, J) / len(c) for p, c in CELLS.items()}
assert min(levels, key=levels.get) == "4H"
assert edge > 0 and interior > 0
assert abs(interior - edge - 4 * (J[0] - J[1])) < 1e-9
stress = {k: v * to_mJ * 1e-3 / (b_partial * 1e-9) / 1e6
          for k, v in (("edge", edge), ("interior", interior))}

# ---- neglected couplings of a trial size
trial = 0.1                                 # meV
shift_K = slip_costs("6H", J, trial)[0] - edge
shift_J6 = slip_costs("6H", J + [0, 0, trial])[0] - edge

# ---- neglected electron trapping: sheet level below the bulk Fermi level
depth_eV, donors_cm3, eps_r = 0.2, 1e18, 9.7
donors, eps = donors_cm3 * 1e6, eps_r * const.epsilon_0


def trapping_gain(width_nm):
    """Energy gained per area (mJ/m^2) with depletion width_nm on each side."""
    w = width_nm * 1e-9
    field_energy = 2 * w * quad(
        lambda u: 0.5 * eps * (const.e * donors * u * w / eps) ** 2, 0, 1)[0]
    return 1e3 * (2 * donors * w * depth_eV * const.e - field_energy)


best = minimize_scalar(lambda w: -trapping_gain(w), bounds=(0.1, 100),
                       method="bounded", options={"xatol": 1e-6})
width = np.sqrt(2 * eps * depth_eV / (const.e * donors))
sheet = 2 * donors * width
gain = 1e3 * 2 / 3 * sheet * depth_eV * const.e
assert abs(best.x - width * 1e9) < 1e-3 * best.x
assert abs(-best.fun - gain) < 1e-6 * gain

# ---- neglected vibrations: summed log softening that cancels the edge cost
T = 2300.0
kT = const.k * T / const.e * 1e3            # meV
softening = edge / kT


def oscillator(quantum):
    return quantum / 2 + kT * np.log1p(-np.exp(-quantum / kT))


mode = 60.0                                 # meV, a mid-range phonon
drop = oscillator(mode) - oscillator(mode * np.exp(-softening))
assert abs(drop / edge - 1) < 0.02          # quantum correction to classical law

print("Inputs J1, J2, J3 (meV per cell):", *J)
print(f"In-plane lattice constant: {a:.3f} nm")
print(f"Lateral cell area: {area:.4f} nm^2")
print(f"Partial slip length: {b_partial:.4f} nm")
print(f"Si-C bond length, ideal geometry: {bond:.4f} nm")
print(f"Si-C distance after wrong-sense slip: {overlap:.4f} nm")
print(f"1 meV per cell = {to_mJ:.3f} mJ/m^2")
print("6H slip costs, steps 1 to 6 (meV per cell):",
      *[f"{c:.2f}" for c in numeric])
print(f"Edge fault: {edge:.2f} meV per cell = {edge * to_mJ:.2f} mJ/m^2")
print(f"Interior fault: {interior:.2f} meV per cell = {interior * to_mJ:.1f} mJ/m^2")
print(f"Ratio interior/edge: {interior / edge:.1f}")
print(f"Average over six planes: {average:.2f} meV per cell")
print(f"4H fault, every plane: {cost4:.2f} meV per cell")
print(f"3C fault, every plane: {cost3:.2f} meV per cell")
for p in CELLS:
    print(f"Bulk {p} minus 3C: {levels[p] - levels['3C']:.3f} meV per bilayer")
print("Blocks near first-step edge fault:", blocks(first_edge)[5:11])
print("Blocks near last-step edge fault:", blocks(last_edge)[5:11])
print("Blocks near interior fault:", blocks(flipped(long_chain, 25))[6:13])
print("Shortest window splitting the edge faults:", split_length, "spins")
print(f"Stress to pay for edge fault: {stress['edge']:.1f} MPa")
print(f"Stress to pay for interior fault: {stress['interior']:.0f} MPa")
print(f"Trial size of K or J6: {trial:.1f} meV")
print(f"Edge shift from K: {shift_K:.2f} meV per cell")
print(f"Edge shift from J6: {shift_J6:.2f} meV per cell")
print(f"Assumed trap depth: {depth_eV:.1f} eV; donors: {donors_cm3:.0e} cm^-3")
print(f"Assumed relative permittivity: {eps_r:.1f}")
print(f"Depletion width each side: {width * 1e9:.1f} nm")
print(f"Trapped sheet density: {sheet * 1e-4:.2e} cm^-2")
print(f"Trapping gain, electrostatic estimate at zero temperature: {gain:.2f} mJ/m^2")
print(f"Trapping gain / edge fault energy: {gain / (edge * to_mJ):.2f}")
print(f"Trapping gain / interior fault energy: {gain / (interior * to_mJ):.3f}")
print(f"Temperature for vibrations: {T:.0f} K; kT = {kT:.1f} meV")
print(f"Summed log softening cancelling edge cost: {softening:.4f}")
print(f"Quantum/classical ratio for a {mode:.0f} meV mode: {drop / edge:.4f}")
print("all assertions hold")
```

Printed output:

```
Inputs J1, J2, J3 (meV per cell): 2.0 -2.0 -0.4
In-plane lattice constant: 0.308 nm
Lateral cell area: 0.0822 nm^2
Partial slip length: 0.1778 nm
Si-C bond length, ideal geometry: 0.1886 nm
Si-C distance after wrong-sense slip: 0.0629 nm
1 meV per cell = 1.950 mJ/m^2
6H slip costs, steps 1 to 6 (meV per cell): 1.60 17.60 1.60 1.60 17.60 1.60
Edge fault: 1.60 meV per cell = 3.12 mJ/m^2
Interior fault: 17.60 meV per cell = 34.3 mJ/m^2
Ratio interior/edge: 11.0
Average over six planes: 6.93 meV per cell
4H fault, every plane: 8.00 meV per cell
3C fault, every plane: -1.60 meV per cell
Bulk 2H minus 3C: 3.200 meV per bilayer
Bulk 3C minus 3C: 0.000 meV per bilayer
Bulk 4H minus 3C: -2.400 meV per bilayer
Bulk 6H minus 3C: -2.133 meV per bilayer
Blocks near first-step edge fault: [3, 3, 4, 2, 3, 3]
Blocks near last-step edge fault: [3, 3, 3, 2, 4, 3]
Blocks near interior fault: [3, 3, 1, 1, 1, 3, 3]
Shortest window splitting the edge faults: 7 spins
Stress to pay for edge fault: 17.5 MPa
Stress to pay for interior fault: 193 MPa
Trial size of K or J6: 0.1 meV
Edge shift from K: -0.40 meV per cell
Edge shift from J6: 0.40 meV per cell
Assumed trap depth: 0.2 eV; donors: 1e+18 cm^-3
Assumed relative permittivity: 9.7
Depletion width each side: 14.6 nm
Trapped sheet density: 2.93e+12 cm^-2
Trapping gain, electrostatic estimate at zero temperature: 0.63 mJ/m^2
Trapping gain / edge fault energy: 0.20
Trapping gain / interior fault energy: 0.018
Temperature for vibrations: 2300 K; kT = 198.2 meV
Summed log softening cancelling edge cost: 0.0081
Quantum/classical ratio for a 60 meV mode: 1.0076
all assertions hold
```
